**Critical angle and porosity of a porous silica film**

The program examines the critical grazing angle `theta_c = sqrt(2 delta)`, with `delta = r_e lambda^2 rho / (2 pi)`, where `rho` is the electron density, `lambda` the wavelength and `r_e` the classical electron radius. For 0.40 electrons per cubic angstrom and 1.5406 angstrom the output gives 0.1672 degrees. The program asserts that `delta` agrees with the value from a stepped equation of motion of a free electron, and that the angle agrees with the edge of total reflection found from the boundary conditions. It also asserts that a wall-and-void stack of 5 nm period has its edge within 0.001 degrees of the mean-density value, while for a 50 nm period the lowest band starts more than ten times as far from that value. That band is narrow and the gap above it again reflects totally, so the main fall of the reflectivity lies near the critical angle of the walls, not at the bottom of the band. For a 500 nm film on silicon, it asserts that reflection at 0.19 degrees is total without absorption and below 0.9 with it, and that the steepest fall between 0.155 and 0.171 degrees lies within 0.002 degrees of `theta_c`; interference fringes at larger angles can fall more steeply. With silica walls of 2.2 g/cm3 the porosity is 0.395. The remaining output sizes the effects of bound electrons, water in the pores, angular error and wall density; the absorption coefficients and the bound-electron correction are rough inputs.

## Verification by program

```python
"""
Result under test: a film of electron density rho = 0.40 per cubic angstrom has
the critical grazing angle theta_c = sqrt(2 delta), near 0.167 degrees, for
x rays of wavelength 1.5406 angstrom, with delta = r_e lambda^2 rho / (2 pi).
Symbols: n = 1 - delta + i beta is the refractive index, r_e the classical
electron radius, P the porosity, rho_wall the electron density of pore walls.
Lengths are in angstrom unless a name says otherwise; angles are grazing angles.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

wavelength = 1.5406
rho = 0.40
r_e = sc.physical_constants["classical electron radius"][0] * 1e10
k = 2 * np.pi / wavelength


def delta_of(density):
    return r_e * wavelength**2 * density / (2 * np.pi)


def angle_of(density):
    return np.degrees(np.sqrt(2 * delta_of(density)))


delta = delta_of(rho)
theta_c = angle_of(rho)


# Index from the motion of one free electron, stepped through one field period
def delta_from_motion(steps=4000):
    omega = 2 * np.pi * sc.c / (wavelength * 1e-10)
    dt = 2 * np.pi / omega / steps
    field = 1.0
    x, v, cosine_part = 0.0, 0.0, 0.0
    acc = -sc.e * field / sc.m_e
    for i in range(steps):
        cosine_part += 2 * x * np.cos(omega * i * dt) / steps
        x += v * dt + 0.5 * acc * dt**2
        new_acc = -sc.e * field * np.cos(omega * (i + 1) * dt) / sc.m_e
        v += 0.5 * (acc + new_acc) * dt
        acc = new_acc
    polarization = -sc.e * cosine_part * rho * 1e30
    chi = polarization / (sc.epsilon_0 * field)
    return 1 - np.sqrt(1 + chi), cosine_part


delta_motion, amplitude = delta_from_motion()
assert amplitude > 0          # displacement in phase with the field
assert abs(delta_motion / delta - 1) < 1e-5


# Reflectivity of a film on a substrate from continuity of wave and slope
def vertical_k(index, theta):
    q = k * np.sqrt(complex(index)**2 - np.cos(theta)**2 + 0j)
    return -q if q.imag < 0 else q


def reflectivity(theta_deg, n_film, n_sub, thickness):
    theta = np.radians(theta_deg)
    q0 = k * np.sin(theta)
    q1, q2 = vertical_k(n_film, theta), vertical_k(n_sub, theta)
    e = np.exp(1j * q1 * thickness)
    matrix = np.array([[1, -1, -e, 0],
                       [-q0, -q1, q1 * e, 0],
                       [0, e, 1, -1],
                       [0, q1 * e, -q1, -q2]], dtype=complex)
    right = np.array([-1, -q0, 0, 0], dtype=complex)
    return abs(np.linalg.solve(matrix, right)[0])**2


# Edge of total reflection for a very thick film without absorption
n_motion = 1 - delta_motion
edge = brentq(lambda a: reflectivity(a, n_motion, n_motion, 100.0) - 0.999,
              0.10, 0.25, xtol=1e-12)
assert abs(edge / theta_c - 1) < 1e-5
assert abs(edge - 0.167) < 0.0005
rho_back = np.pi * np.radians(edge)**2 / (r_e * wavelength**2)
assert abs(rho_back - rho) < 1e-4
small_angle_error = abs(np.degrees(np.arccos(1 - delta)) - theta_c)
assert small_angle_error < 1e-6

# Porosity with silica walls
wall_mass_density = 2.2                      # g/cm3, rough
silica_molar_mass, silica_electrons = 60.08, 30
per_A3 = sc.N_A * 1e-24
rho_wall = wall_mass_density * silica_electrons / silica_molar_mass * per_A3
P = 1 - rho / rho_wall
film_mass_density = wall_mass_density * (1 - P)


# Alternating wall and void layers: bottom of the lowest band, which is the
# critical angle for short periods
def layered_edge(period):
    n_wall = 1 - delta_of(rho_wall)

    def layer(index, theta, width):
        q = vertical_k(index, theta)
        c, s = np.cos(q * width), np.sin(q * width)
        return np.array([[c, s / q], [-q * s, c]])

    def half_trace_minus_one(theta_deg):
        t = np.radians(theta_deg)
        m = layer(n_wall, t, (1 - P) * period) @ layer(1.0, t, P * period)
        return (np.trace(m) / 2).real - 1

    return brentq(half_trace_minus_one, 0.08, 0.18, xtol=1e-12)


edge_short, edge_long = layered_edge(50.0), layered_edge(500.0)
assert abs(edge_short - theta_c) < 0.001
assert abs(edge_long - theta_c) > 10 * abs(edge_short - theta_c)

# Real film on silicon, with and without absorption
thickness_nm = 500.0
rho_si = 0.70
mu_film, mu_si = 50.0, 150.0                 # 1/cm, rough
beta_film = mu_film * 1e-8 * wavelength / (4 * np.pi)
beta_si = mu_si * 1e-8 * wavelength / (4 * np.pi)
delta_si = delta_of(rho_si)
probe = 0.19
R_lossless = reflectivity(probe, 1 - delta, 1 - delta_si, thickness_nm * 10)
n_film = 1 - delta + 1j * beta_film
n_si = 1 - delta_si + 1j * beta_si
R_lossy = reflectivity(probe, n_film, n_si, thickness_nm * 10)
assert theta_c < probe < angle_of(rho_si)
assert abs(R_lossless - 1) < 1e-8
assert R_lossy < 0.9
scan = np.arange(0.155, 0.171, 0.0001)
curve = np.array([reflectivity(a, n_film, n_si, thickness_nm * 10)
                  for a in scan])
steepest = scan[np.argmin(np.gradient(curve, scan))]
assert abs(steepest - theta_c) < 0.002

# Sizes of other neglected effects
extra_electrons = 0.35                       # per SiO2 unit, rough
shift_dispersion = angle_of(rho * (1 + extra_electrons / silica_electrons)) - theta_c
rho_water = 1.0 * 10 / 18.015 * per_A3
water_fraction = 0.10
rho_wet = rho + water_fraction * P * rho_water
shift_water = angle_of(rho_wet) - theta_c
P_wet = 1 - rho_wet / rho_wall
angle_error = 0.002
rho_high = np.pi * np.radians(theta_c + angle_error)**2 / (r_e * wavelength**2)
P_dense_wall = 1 - rho / (1.05 * rho_wall)

print(f"wavelength: {wavelength:.4f} angstrom")
print(f"film electron density: {rho:.2f} per cubic angstrom")
print(f"classical electron radius: {r_e:.4e} angstrom")
print(f"delta from formula: {delta:.4e}")
print(f"delta from electron motion: {delta_motion:.4e}")
print(f"critical angle: {np.radians(theta_c):.4e} rad")
print(f"critical angle: {theta_c:.4f} degrees")
print(f"edge from boundary conditions: {edge:.4f} degrees")
print(f"density recovered from that edge: {rho_back:.4f} per cubic angstrom")
print(f"small-angle error: {small_angle_error:.1e} degrees")
print(f"vertical length lambda/theta_c: {wavelength / np.radians(theta_c) / 10:.1f} nm")
print(f"wall mass density (rough): {wall_mass_density:.1f} g/cm3")
print(f"silica molar mass: {silica_molar_mass:.2f} g/mol")
print(f"electrons per SiO2 unit: {silica_electrons}")
print(f"wall electron density: {rho_wall:.4f} per cubic angstrom")
print(f"wall critical angle: {angle_of(rho_wall):.4f} degrees")
print(f"porosity: {P:.3f}")
print(f"film mass density: {film_mass_density:.2f} g/cm3")
print(f"layered film, period 5 nm, edge: {edge_short:.4f} degrees")
print(f"layered film, period 50 nm, bottom of lowest band: {edge_long:.4f} degrees")
print(f"film thickness: {thickness_nm:.0f} nm")
print(f"silicon electron density (rounded): {rho_si:.2f} per cubic angstrom")
print(f"silicon critical angle: {angle_of(rho_si):.4f} degrees")
print(f"film absorption coefficient (rough): {mu_film:.0f} 1/cm")
print(f"silicon absorption coefficient (rough): {mu_si:.0f} 1/cm")
print(f"film beta: {beta_film:.2e}")
print(f"probe angle between the two edges: {probe:.2f} degrees")
print(f"reflectivity there, no absorption: {R_lossless:.4f}")
print(f"reflectivity there, with absorption: {R_lossy:.3f}")
print(f"steepest fall near film edge: {steepest:.4f} degrees")
print(f"dispersion correction (rough): {extra_electrons:.2f} electrons per SiO2")
print(f"shift by dispersion correction: {shift_dispersion:.4f} degrees")
print(f"water electron density: {rho_water:.4f} per cubic angstrom")
print(f"water-filled share of pore volume: {water_fraction:.2f}")
print(f"shift by water: {shift_water:.4f} degrees")
print(f"porosity read from wet film: {P_wet:.3f}")
print(f"assumed angular error: {angle_error:.3f} degrees")
print(f"density change from it: {100 * (rho_high / rho - 1):.1f} percent")
print(f"porosity read with that error: {1 - rho_high / rho_wall:.3f}")
print(f"porosity if walls are 5 percent denser: {P_dense_wall:.3f}")
print("all tests passed")
```

It prints:

```
wavelength: 1.5406 angstrom
film electron density: 0.40 per cubic angstrom
classical electron radius: 2.8179e-05 angstrom
delta from formula: 4.2579e-06
delta from electron motion: 4.2579e-06
critical angle: 2.9182e-03 rad
critical angle: 0.1672 degrees
edge from boundary conditions: 0.1672 degrees
density recovered from that edge: 0.4000 per cubic angstrom
small-angle error: 5.9e-08 degrees
vertical length lambda/theta_c: 52.8 nm
wall mass density (rough): 2.2 g/cm3
silica molar mass: 60.08 g/mol
electrons per SiO2 unit: 30
wall electron density: 0.6616 per cubic angstrom
wall critical angle: 0.2150 degrees
porosity: 0.395
film mass density: 1.33 g/cm3
layered film, period 5 nm, edge: 0.1668 degrees
layered film, period 50 nm, bottom of lowest band: 0.1287 degrees
film thickness: 500 nm
silicon electron density (rounded): 0.70 per cubic angstrom
silicon critical angle: 0.2212 degrees
film absorption coefficient (rough): 50 1/cm
silicon absorption coefficient (rough): 150 1/cm
film beta: 6.13e-08
probe angle between the two edges: 0.19 degrees
reflectivity there, no absorption: 1.0000
reflectivity there, with absorption: 0.258
steepest fall near film edge: 0.1676 degrees
dispersion correction (rough): 0.35 electrons per SiO2
shift by dispersion correction: 0.0010 degrees
water electron density: 0.3343 per cubic angstrom
water-filled share of pore volume: 0.10
shift by water: 0.0027 degrees
porosity read from wet film: 0.375
assumed angular error: 0.002 degrees
density change from it: 2.4 percent
porosity read with that error: 0.381
porosity if walls are 5 percent denser: 0.424
all tests passed
```
